**Field work and lattice heat in a silicon p–n junction**

The program tests \(H=JE+R(E_g+w_n+w_p)\), where \(H\) is the lattice heat per volume and time, \(J\) the current density, \(E\) the field, \(R\) the nonradiative recombination rate, \(E_g\) the gap, and \(w_n,w_p\) the kinetic energies transported per carrier. A Boltzmann equation, with heat counted from collisions, is asserted to approach force times flux as the mean free path shrinks, including where the product is negative. A self-consistent drift-diffusion solution of a silicon diode is asserted to have \(JE<0\) in forward bias and \(JE>0\) in reverse bias at the junction. The program also asserts the split into Joule and Peltier parts and the agreement of the volume heat with the energy flux through the ends. At 0.6 V the output shows a strongest local \(JE\) of about \(-4.3\times10^4\) W/cm³ and an integrated cooling of 469 mW/cm². Shortening the lifetime from 1 μs to 1 ns makes the net heat at the junction plane positive, although \(JE\) stays negative. An estimate with finite energy relaxation lowers the strongest cooling to about \(2.6\times10^4\) W/cm³ and shifts it by roughly 24 nm. These local figures are rough, because the electron mean free path is comparable to the distance over which the density changes there.

## Numerical verification

```python
"""
Result under test: in a steady nondegenerate semiconductor the lattice heat is
    H = J*E + R*(Eg + wn + wp),
and J*E is negative inside a p-n junction under forward bias below the built-in
potential (Peltier cooling).
J: total current density, E: electric field, R: nonradiative recombination rate,
Eg: gap, wn = wp = 5kT/2: kinetic energy transported per carrier, for a
scattering time independent of energy.
The p side is on the left, the n side on the right. Lengths are in cm,
potentials in V, currents in A/cm2; u is the potential in units of kT/q.
Material parameters are rough typical values for silicon.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded

q, kB = const.e, const.k
T = 300.0
Vt = kB * T / q
eps = 11.7 * const.epsilon_0 / 100.0      # F/cm
Eg, ni, doping = 1.12, 1e10, 1e16         # eV, cm^-3, cm^-3
mu_n, mu_p = 1200.0, 420.0                # cm2/Vs
Dn, Dp = mu_n * Vt, mu_p * Vt
length = 4e-4                             # cm
w = 2.5 * Vt                              # transported kinetic energy / q
tau_energy = 0.3e-12                      # s, carrier energy relaxation
kappa_lattice = 1.5                       # W/(cm K)
B_rad = 5e-15                             # cm3/s


def tridiagonal(lower, diag, upper, rhs):
    """lower[i] multiplies y[i-1], upper[i] multiplies y[i+1]."""
    ab = np.zeros((3, len(diag)))
    ab[0, 1:] = upper[:-1]
    ab[1] = diag
    ab[2, :-1] = lower[1:]
    return solve_banded((1, 1), ab, rhs)


def bernoulli(z):
    small = np.abs(z) < 1e-7
    safe = np.where(small, 1.0, z)
    return np.where(small, 1.0 - z / 2, safe / np.expm1(safe))


def continuity(D, delta, own, other, tau, h):
    """Steady density for given potential steps; end values are kept."""
    den = tau * (own + other + 2 * ni)[1:-1]
    Bp, Bm = bernoulli(delta), bernoulli(-delta)
    a = D / h**2
    lower, upper = a * Bm[:-1], a * Bp[1:]
    diag = -a * (Bm[1:] + Bp[:-1]) - other[1:-1] / den
    rhs = -ni**2 / den
    rhs[0] -= lower[0] * own[0]
    rhs[-1] -= upper[-1] * own[-1]
    new = own.copy()
    new[1:-1] = tridiagonal(lower, diag, upper, rhs)
    return new


def solve_diode(V, tau, h):
    N = int(round(length / h)) + 1
    mid = N // 2
    dop = np.where(np.arange(N) < mid, -doping, doping)
    dop[mid] = 0.0
    u_eq = np.arcsinh(dop / (2 * ni))
    u = u_eq + np.where(np.arange(N) < mid, V / Vt, 0.0)
    u[mid] = 0.5 * (u[mid - 1] + u[mid + 1])
    n, p = ni * np.exp(u), ni * np.exp(V / Vt - u)
    c = eps * Vt / (q * h**2)
    off = np.full(N - 2, c)
    converged = False
    for _ in range(300):
        u_old = u.copy()
        for _ in range(200):
            res = c * (u[2:] - 2 * u[1:-1] + u[:-2]) + (p - n + dop)[1:-1]
            du = tridiagonal(off, -2 * c - (n + p)[1:-1], off, -res)
            du = np.clip(du, -1.0, 1.0)
            u[1:-1] += du
            n[1:-1] *= np.exp(du)
            p[1:-1] *= np.exp(-du)
            if np.max(np.abs(du)) < 1e-9:
                break
        for end in (0, -1):
            n[end] = ni * np.exp(u_eq[end])
            p[end] = ni * np.exp(-u_eq[end])
        delta = np.diff(u)
        n = continuity(Dn, delta, n, p, tau, h)
        p = continuity(Dp, -delta, p, n, tau, h)
        if np.max(np.abs(u - u_old)) < 1e-9:
            converged = True
            break
    assert converged, "drift-diffusion iteration did not converge"
    Bp, Bm = bernoulli(delta), bernoulli(-delta)
    Jn = q * Dn / h * (n[1:] * Bp - n[:-1] * Bm)
    Jp = -q * Dp / h * (p[1:] * Bm - p[:-1] * Bp)
    R = (n * p - ni**2) / (tau * (n + p + 2 * ni))
    E = -Vt * delta / h
    work = (Jn + Jp) * E
    net = 0.5 * (work[1:] + work[:-1]) + q * R[1:-1] * (Eg + 2 * w)
    return dict(u=u, n=n, p=p, Jn=Jn, Jp=Jp, R=R, E=E, work=work, net=net,
                J=(Jn + Jp)[mid], mid=mid, h=h)


def kinetic_heat(eps_mfp, N=41, K=12):
    """Boltzmann equation with relaxation to a Maxwellian, periodic in x.
    Units: kT, thermal speed, period. Hermite basis in velocity.
    Returns collisional heat to the bath, force times flux, and flux."""
    x = np.arange(N) / N
    force = 1.0 + 8.0 * np.cos(2 * np.pi * x)
    wave = 2j * np.pi * np.fft.fftfreq(N, 1.0 / N)
    D = np.real(np.fft.ifft(wave[:, None] * np.fft.fft(np.eye(N), axis=0),
                            axis=0))
    M = np.zeros((K * N, K * N))
    for k in range(K):
        row = slice(k * N, (k + 1) * N)
        if k > 0:
            M[row, (k - 1) * N:k * N] = np.sqrt(k) * (D - np.diag(force))
            M[row, row] = np.eye(N) / eps_mfp
        if k < K - 1:
            M[row, (k + 1) * N:(k + 2) * N] = np.sqrt(k + 1) * D
    rhs = np.zeros(K * N)
    M[0, :] = 0.0
    M[0, :N] = 1.0 / N                    # mean density equal to one
    rhs[0] = 1.0
    coef = np.linalg.solve(M, rhs).reshape(K, N)
    heat = coef[2] / (np.sqrt(2) * eps_mfp)
    return heat, force * coef[1], coef[1]


# Microscopic test: heat counted from collisions against force times flux.
kin_err = []
for mfp in (0.01, 0.005):
    heat, power, flux = kinetic_heat(mfp)
    kin_err.append(np.max(np.abs(heat - power)) / np.max(np.abs(power)))
    assert np.mean(flux) > 0 and heat.min() < 0
kin_min = heat.min() / np.max(np.abs(power))
assert kin_err[0] < 0.05
assert 3.5 < kin_err[0] / kin_err[1] < 4.5

# Main diode, coarse mesh, short lifetime, reverse bias.
V, tau, h = 0.6, 1e-6, 2e-7
d = solve_diode(V, tau, h)
coarse = solve_diode(V, tau, 2 * h)
short = solve_diode(V, 1e-9, h)
reverse = solve_diode(-0.5, 1e-9, h)
J, E, n, p, Jn, Jp, work = (d[s] for s in ("J", "E", "n", "p", "Jn", "Jp",
                                         "work"))
assert np.max(np.abs(Jn + Jp - J)) < 1e-5 * J
k = int(np.argmin(work))
Vbi = 2 * Vt * np.arcsinh(doping / (2 * ni))
assert J > 0 and work[k] < 0
assert reverse["J"] < 0 and reverse["work"][reverse["mid"]] > 0

# Split into Joule and Peltier parts, away from the contacts.
n_edge, p_edge = np.sqrt(n[1:] * n[:-1]), np.sqrt(p[1:] * p[:-1])
joule = Jn**2 / (q * mu_n * n_edge) + Jp**2 / (q * mu_p * p_edge)
peltier = Vt / h * (-Jn * np.diff(np.log(n)) + Jp * np.diff(np.log(p)))
near = slice(d["mid"] - 250, d["mid"] + 250)
split_err = np.max(np.abs(joule + peltier - work)[near]) / abs(work[k])
assert split_err < 1e-3
drift_n = q * mu_n * n_edge[k] * E[k]
diffusion_n = q * Dn * (n[k + 1] - n[k]) / h
assert diffusion_n > 0 > drift_n
assert abs(drift_n + diffusion_n - Jn[k]) < 2e-3 * diffusion_n

# Integrated cooling against current times remaining barrier.
cooling = np.sum(work[work < 0]) * h
cooling_coarse = np.sum(coarse["work"][coarse["work"] < 0]) * coarse["h"]
assert abs(cooling / (-J * (Vbi - V)) - 1) < 0.05
assert abs(cooling_coarse / cooling - 1) < 0.01

# Energy flux at the ends against the volume integral of the heat formula.
def energy_flux(end):
    return (-Jn[end] * (Eg / 2 - Vt * d["u"][end] + w)
            + Jp[end] * (Eg / 2 + Vt * d["u"][end] + w))


bulk_heating = np.sum(work[work > 0]) * h
recomb_heat = q * np.sum(d["R"][1:-1]) * h * (Eg + 2 * w)
volume = cooling + bulk_heating + recomb_heat
S0, SL = energy_flux(0), energy_flux(-1)
assert abs(volume - (S0 - SL)) < 1e-5 * J * V
left_contact, right_contact = J * V - S0, SL

# Recombination decides the net sign at the junction plane.
m = d["mid"] - 1
assert d["net"][m] < 0 < short["net"][m]


# Neglected effect: carriers exchange energy over a finite length.
def carrier_temperature(density, D, flux, source_edge):
    mean = 0.5 * (density[1:] + density[:-1])
    left = 2.5 * kB * (flux / 2 + mean * D / h)
    right = 2.5 * kB * (flux / 2 - mean * D / h)
    loss = 1.5 * kB * density[1:-1] / tau_energy
    source = 0.5 * (source_edge[1:] + source_edge[:-1])
    dT = tridiagonal(-left[:-1] / h, (left[1:] - right[:-1]) / h + loss,
                     right[1:] / h, source)
    return dT, loss * dT


dTn, heat_n = carrier_temperature(n, Dn, -Jn / q, Jn * E)
dTp, heat_p = carrier_temperature(p, Dp, Jp / q, Jp * E)
spread = heat_n + heat_p
assert spread.min() < 0
assert abs(np.sum(spread) / np.sum(work) - 1) < 0.02

# Neglected effect: change of lattice temperature, both ends held at 300 K.
ones = np.ones(len(d["net"]))
dT_lattice = tridiagonal(ones, -2 * ones, ones,
                         -d["net"] * h**2 / kappa_lattice)
Nc = ni * np.exp(Eg / (2 * Vt))
width = np.sum(work < 0.5 * work[k]) * h
radiative = np.max(B_rad * tau * (n + p + 2 * ni))


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


print("Kinetic test (mean free path 0.01 and 0.005 of the period)")
show("largest error of force*flux, longer path", 100 * kin_err[0], "%")
show("largest error of force*flux, shorter path", 100 * kin_err[1], "%")
show("lowest collisional heat / largest |force*flux|", kin_min)
print("Silicon diode: inputs (rough typical values)")
show("temperature", T, "K")
show("thermal voltage", 1e3 * Vt, "mV")
show("doping on each side", doping, "cm^-3")
show("length of each side", length / 2 * 1e4, "um")
show("gap", Eg, "eV")
show("intrinsic density", ni, "cm^-3")
show("relative permittivity", eps * 100 / const.epsilon_0)
show("electron mobility", mu_n, "cm2/Vs")
show("hole mobility", mu_p, "cm2/Vs")
show("lifetime", tau * 1e6, "us")
show("forward bias", V, "V")
print("Silicon diode: results")
show("built-in potential", Vbi, "V")
show("remaining barrier Vbi-V", Vbi - V, "V")
show("current density J", J, "A/cm2")
show("field at strongest cooling", E[k] / 1e3, "kV/cm")
show("electron drift current there", drift_n, "A/cm2", ".1f")
show("electron diffusion current there", diffusion_n, "A/cm2", ".1f")
show("net electron current there", Jn[k], "A/cm2")
show("J*E there", work[k], "W/cm3")
show("Joule part there", joule[k], "W/cm3")
show("Peltier part there", peltier[k], "W/cm3")
show("full width at half depth of J*E", width * 1e7, "nm")
show("integrated cooling", 1e3 * cooling, "mW/cm2")
show("-J*(Vbi-V)", -1e3 * J * (Vbi - V), "mW/cm2")
show("positive J*E in the rest", 1e3 * bulk_heating, "mW/cm2")
show("recombination heat in the volume", 1e3 * recomb_heat, "mW/cm2")
show("heat at p contact", 1e3 * left_contact, "mW/cm2")
show("heat at n contact", 1e3 * right_contact, "mW/cm2")
show("electrical input J*V", 1e3 * J * V, "mW/cm2")
show("net heat at junction plane, 1 us", d["net"][m], "W/cm3")
show("J*E at junction plane, 1 ns", short["work"][m], "W/cm3")
show("net heat at junction plane, 1 ns", short["net"][m], "W/cm3")
show("J*E at junction plane, -0.5 V, 1 ns", reverse["work"][m], "W/cm3")
print("Mesh and neglected effects")
show("shift of J, mesh 4 to 2 nm", 100 * (J / coarse["J"] - 1), "%", ".2g")
show("shift of cooling, mesh 4 to 2 nm",
     100 * (cooling / cooling_coarse - 1), "%", ".2g")
show("energy relaxation time (rough)", tau_energy * 1e12, "ps")
show("electron energy relaxation length",
     1e7 * np.sqrt(5 / 3 * Dn * tau_energy), "nm")
show("strongest cooling with energy relaxation", spread.min(), "W/cm3")
show("its distance from the junction plane",
     (np.argmin(spread) + 1 - d["mid"]) * h * 1e7, "nm")
show("lowest electron temperature change", dTn.min(), "K", ".3g")
show("lowest hole temperature change", dTp.min(), "K", ".3g")
show("lattice conductivity (rough)", kappa_lattice, "W/(cm K)")
show("lowest lattice temperature change", 1e6 * dT_lattice.min(), "uK", ".3g")
show("degeneracy correction n/(2^1.5 Nc)", doping / (2**1.5 * Nc), "", ".2g")
show("radiative/nonradiative rate, at most", radiative, "", ".2g")

print("no test failed")
```

Running it gives:

```
Kinetic test (mean free path 0.01 and 0.005 of the period)
largest error of force*flux, longer path: 2.127 %
largest error of force*flux, shorter path: 0.5664 %
lowest collisional heat / largest |force*flux|: -0.7729
Silicon diode: inputs (rough typical values)
temperature: 300 K
thermal voltage: 25.85 mV
doping on each side: 1e+16 cm^-3
length of each side: 2 um
gap: 1.12 eV
intrinsic density: 1e+10 cm^-3
relative permittivity: 11.7
electron mobility: 1200 cm2/Vs
hole mobility: 420 cm2/Vs
lifetime: 1 us
forward bias: 0.6 V
Silicon diode: results
built-in potential: 0.7143 V
remaining barrier Vbi-V: 0.1143 V
current density J: 4.067 A/cm2
field at strongest cooling: -10.53 kV/cm
electron drift current there: -2280.2 A/cm2
electron diffusion current there: 2283.9 A/cm2
net electron current there: 3.012 A/cm2
J*E there: -4.282e+04 W/cm3
Joule part there: 57.82 W/cm3
Peltier part there: -4.288e+04 W/cm3
full width at half depth of J*E: 84 nm
integrated cooling: -468.9 mW/cm2
-J*(Vbi-V): -464.9 mW/cm2
positive J*E in the rest: 4.049 mW/cm2
recombination heat in the volume: 5.509 mW/cm2
heat at p contact: 2672 mW/cm2
heat at n contact: 227.6 mW/cm2
electrical input J*V: 2440 mW/cm2
net heat at junction plane, 1 us: -4.271e+04 W/cm3
J*E at junction plane, 1 ns: -7.14e+04 W/cm3
net heat at junction plane, 1 ns: 3.443e+04 W/cm3
J*E at junction plane, -0.5 V, 1 ns: 0.4971 W/cm3
Mesh and neglected effects
shift of J, mesh 4 to 2 nm: -0.0012 %
shift of cooling, mesh 4 to 2 nm: -0.0012 %
energy relaxation time (rough): 0.3 ps
electron energy relaxation length: 39.38 nm
strongest cooling with energy relaxation: -2.607e+04 W/cm3
its distance from the junction plane: 24 nm
lowest electron temperature change: -0.486 K
lowest hole temperature change: -0.219 K
lattice conductivity (rough): 1.5 W/(cm K)
lowest lattice temperature change: -30.2 uK
degeneracy correction n/(2^1.5 Nc): 0.00014
radiative/nonradiative rate, at most: 5.1e-05
no test failed
```
